**Thermal quantum capacitance of neutral graphene**

For ideal graphene the program tests C_q = [2e²k_BT/(π(ħv)²)] ln[2 + 2cosh(eU/k_BT)], which reduces to 2e²k_BT ln 4/(π(ħv)²) at neutrality. Here C_q is the derivative of sheet charge with respect to U at fixed temperature T, U is the potential measured from the neutral point, and v is the cone velocity. The program asserts that a numerical derivative of the Fermi charge integral agrees with the formula at three temperatures and three potentials, and it also tests the small- and large-potential limits. A tight-binding sum over the Brillouin zone, with hopping set to give the same velocity, tests the prefactor and the proportionality to T. The series law is tested by solving the voltage balance for the charge. For v = 10⁶ m/s and 300 K the output gives 0.844 μF/cm², or about 0.81 μF/cm² in series with a rough interface value of 20 μF/cm². It also shows that 60 × 60 and 61 × 61 meshes fail in opposite directions, and that a 50 meV spread of the Dirac energy raises the averaged capacitance to about 1.3 μF/cm².

## Verification by program

```python
"""Quantum capacitance of ideal graphene at temperature T.

Result under test:
    C_q = 2 e^2 kT / (pi (hbar v)^2) * ln(2 + 2 cosh(e U / kT)),
which at neutrality (U = 0) is 2 e^2 kT ln 4 / (pi (hbar v)^2).
U: electrode potential from the neutral point (V); v: cone velocity;
kT: thermal energy (eV); C_q = d(sheet charge)/dU at fixed T.
Internal units: eV, nm, elementary charge. Output: microfarad/cm^2.
Independent roads: numerical derivative of the charge integral, and a
Brillouin-zone sum for the tight-binding honeycomb lattice.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e                       # eV/K
VELOCITY = 1.0e6                             # m/s, round model value
HBAR_V = const.hbar / const.e * VELOCITY * 1e9   # eV nm
TO_UF = const.e * 1e20                       # e/(V nm^2) -> uF/cm^2
DOS_SLOPE = 2 / (np.pi * HBAR_V**2)          # states/(eV^2 nm^2)
T_ROOM = 300.0
C_INTERFACE = 20.0                           # uF/cm^2, rough electrolyte value


def cq_formula(potential, temperature, hbar_v=HBAR_V):
    kt = KB * temperature
    x = potential / kt
    log_term = np.logaddexp(0, x) + np.logaddexp(0, -x)
    return TO_UF * 2 * kt / (np.pi * hbar_v**2) * log_term


def sheet_charge(potential, temperature):
    """Positive sheet charge (e/nm^2) from the Fermi occupation integral."""
    kt = KB * temperature

    def integrand(energy):
        return energy * (expit((potential - energy) / kt)
                         - expit((-potential - energy) / kt))
    upper = abs(potential) + 40 * kt
    value = quad(integrand, 0, upper, epsabs=0, epsrel=1e-10, limit=200)[0]
    return DOS_SLOPE * value


def cq_numeric(potential, temperature, step=1e-4):
    difference = (sheet_charge(potential + step, temperature)
                  - sheet_charge(potential - step, temperature))
    return TO_UF * difference / (2 * step)


# Derivative of the charge integral against the closed form
for temp in (150.0, 300.0, 600.0):
    for pot in (0.0, 0.01, 0.1):
        assert abs(cq_numeric(pot, temp) / cq_formula(pot, temp) - 1) < 2e-5

# Tight-binding honeycomb with the hopping that gives the chosen velocity
BOND = 0.142                                 # nm, rough carbon bond length
LATTICE = np.sqrt(3) * BOND
CELL_AREA = np.sqrt(3) / 2 * LATTICE**2
HOPPING = 2 * HBAR_V / (3 * BOND)            # eV

# Cone slope of the lattice band near the Dirac point, several directions
a1 = LATTICE * np.array([1.0, 0.0])
a2 = LATTICE * np.array([0.5, np.sqrt(3) / 2])
dirac_k = np.linalg.solve(np.array([a1, a2]),
                          np.array([2 * np.pi / 3, 4 * np.pi / 3]))
for angle in (0.0, 0.4, 1.1, 2.5):
    q = 1e-4
    k = dirac_k + q * np.array([np.cos(angle), np.sin(angle)])
    band = HOPPING * abs(1 + np.exp(1j * k @ a1) + np.exp(1j * k @ a2))
    assert abs(band / (q * HBAR_V) - 1) < 1e-4


def cq_lattice(mesh, temperature):
    """Neutral C_q from the sum of -df/dE over both bands, spin 2."""
    kt = KB * temperature
    phase = np.exp(2j * np.pi * np.arange(mesh) / mesh)
    energy = HOPPING * np.abs(1 + phase[:, None] + phase[None, :])
    decay = np.exp(-energy / kt)
    minus_df = decay / (1 + decay)**2 / kt
    return TO_UF * 2 * 2 * minus_df.sum() / (mesh**2 * CELL_AREA)


meshes = (60, 61, 300, 600, 1200)
lattice = {m: cq_lattice(m, T_ROOM) for m in meshes}
mesh_shift = lattice[1200] / lattice[600] - 1
assert abs(mesh_shift) < 1e-4
cq0 = cq_formula(0.0, T_ROOM)
curvature_300 = lattice[1200] / cq0 - 1
lattice_600K = cq_lattice(1200, 600.0)
curvature_600 = lattice_600K / cq_formula(0.0, 600.0) - 1
assert abs(curvature_300) < 1e-3
assert abs(lattice_600K / lattice[1200] - 2) < 4e-3   # proportional to T
assert abs(curvature_600 / curvature_300 - 4) < 0.1   # correction ~ T^2
assert lattice[60] > 3 * cq0 and lattice[61] < cq0 / 3

# Small- and large-potential limits of the logarithm
kt_room = KB * T_ROOM
small = cq_numeric(0.005, T_ROOM) / cq_numeric(0.0, T_ROOM)
assert abs(small - 1 - (0.005 / kt_room)**2 / (4 * np.log(4))) < 1e-4
cold_limit = TO_UF * DOS_SLOPE * 0.3
assert abs(cq_numeric(0.3, T_ROOM) / cold_limit - 1) < 1e-4
equivalent_mu = kt_room * np.log(4)
cold_sheet = cq_numeric(equivalent_mu, 3.0)
assert abs(cold_sheet / cq0 - 1) < 1e-4

# Series law: solve the voltage balance for the charge, then differentiate
applied = 1e-4


def voltage_balance(potential):
    drop = TO_UF * sheet_charge(potential, T_ROOM) / C_INTERFACE
    return potential + drop - applied


u_root = brentq(voltage_balance, 0.0, applied, xtol=1e-15)
total_numeric = TO_UF * sheet_charge(u_root, T_ROOM) / applied
total_series = 1 / (1 / cq0 + 1 / C_INTERFACE)
assert abs(total_numeric / total_series - 1) < 1e-5


def cq_puddles(spread, temperature):
    """Average of local C_q over a Gaussian spread (eV) of Dirac energy."""
    def weighted(z):
        gauss = np.exp(-z**2 / 2) / np.sqrt(2 * np.pi)
        return gauss * cq_formula(spread * z, temperature)
    return 2 * quad(weighted, 0, 10, epsabs=1e-11)[0]


puddle_oxide = cq_puddles(0.050, T_ROOM)
puddle_clean = cq_puddles(0.005, T_ROOM)
puddle_ratio = cq_puddles(0.050, 600.0) / puddle_oxide
assert puddle_oxide > puddle_clean > cq0
assert puddle_ratio < 2
assert 0.75 < cq0 < 0.90

print(f"Velocity v = {VELOCITY:.2e} m/s")
print(f"Temperature = {T_ROOM:.0f} K")
print(f"kT = {1e3 * kt_room:.3f} meV")
print(f"hbar v = {HBAR_V:.5f} eV nm")
print(f"DOS slope D = {DOS_SLOPE:.5f} 1/(eV^2 nm^2)")
print(f"ln 4 = {np.log(4):.5f}")
print(f"kT ln 4 = {1e3 * equivalent_mu:.2f} meV")
print(f"D kT ln 4 = {DOS_SLOPE * equivalent_mu:.5f} 1/(eV nm^2)")
print(f"Unit factor, 1 e/(V nm^2) = {TO_UF:.4f} uF/cm^2")
print(f"C_q neutral, formula = {cq0:.4f} uF/cm^2")
print(f"C_q neutral, formula = {cq0 / 100:.6f} F/m^2")
print(f"C_q neutral, charge derivative = "
      f"{cq_numeric(0.0, T_ROOM):.4f} uF/cm^2")
print(f"C_q neutral per kelvin = {1e3 * cq0 / T_ROOM:.4f} nF/(cm^2 K)")
for temp in (150.0, 600.0):
    print(f"C_q neutral at {temp:.0f} K = "
          f"{cq_formula(0.0, temp):.4f} uF/cm^2")
for pot in (0.01, 0.1):
    print(f"C_q at U = {1e3 * pot:.0f} mV, 300 K = "
          f"{cq_formula(pot, T_ROOM):.4f} uF/cm^2")
print(f"Interface capacitance (rough) = {C_INTERFACE:.1f} uF/cm^2")
print(f"Series capacitance = {total_series:.4f} uF/cm^2")
print(f"Series capacitance, voltage balance = {total_numeric:.4f} uF/cm^2")
print(f"Bond length (rough) = {BOND:.3f} nm")
print(f"Tight-binding hopping = {HOPPING:.4f} eV")
for m in meshes:
    print(f"Lattice C_q, mesh {m} x {m} = {lattice[m]:.5f} uF/cm^2")
print(f"Mesh shift 600 to 1200 = {100 * mesh_shift:.1e} %")
print(f"Lattice C_q at 600 K = {lattice_600K:.5f} uF/cm^2")
print(f"Band-curvature correction, 300 K = {100 * curvature_300:.4f} %")
print(f"Band-curvature correction, 600 K = {100 * curvature_600:.4f} %")
for factor in (0.9, 1.1):
    changed = cq_formula(0.0, T_ROOM, factor * HBAR_V)
    print(f"C_q with velocity x {factor:.1f} = {changed:.4f} uF/cm^2")
print(f"C_q, puddles 5 meV (rough) = {puddle_clean:.4f} uF/cm^2")
print(f"C_q, puddles 50 meV (rough) = {puddle_oxide:.4f} uF/cm^2")
print(f"Ratio C_q(600 K)/C_q(300 K), 50 meV puddles = {puddle_ratio:.3f}")
print("verified")
```

Output:

```
Velocity v = 1.00e+06 m/s
Temperature = 300 K
kT = 25.852 meV
hbar v = 0.65821 eV nm
DOS slope D = 1.46943 1/(eV^2 nm^2)
ln 4 = 1.38629
kT ln 4 = 35.84 meV
D kT ln 4 = 0.05266 1/(eV nm^2)
Unit factor, 1 e/(V nm^2) = 16.0218 uF/cm^2
C_q neutral, formula = 0.8437 uF/cm^2
C_q neutral, formula = 0.008437 F/m^2
C_q neutral, charge derivative = 0.8437 uF/cm^2
C_q neutral per kelvin = 2.8125 nF/(cm^2 K)
C_q neutral at 150 K = 0.4219 uF/cm^2
C_q neutral at 600 K = 1.6875 uF/cm^2
C_q at U = 10 mV, 300 K = 0.8664 uF/cm^2
C_q at U = 100 mV, 300 K = 2.3795 uF/cm^2
Interface capacitance (rough) = 20.0 uF/cm^2
Series capacitance = 0.8096 uF/cm^2
Series capacitance, voltage balance = 0.8096 uF/cm^2
Bond length (rough) = 0.142 nm
Tight-binding hopping = 3.0902 eV
Lattice C_q, mesh 60 x 60 = 6.57285 uF/cm^2
Lattice C_q, mesh 61 x 61 = 0.05824 uF/cm^2
Lattice C_q, mesh 300 x 300 = 0.84962 uF/cm^2
Lattice C_q, mesh 600 x 600 = 0.84389 uF/cm^2
Lattice C_q, mesh 1200 x 1200 = 0.84389 uF/cm^2
Mesh shift 600 to 1200 = -1.1e-04 %
Lattice C_q at 600 K = 1.68871 uF/cm^2
Band-curvature correction, 300 K = 0.0182 %
Band-curvature correction, 600 K = 0.0731 %
C_q with velocity x 0.9 = 1.0417 uF/cm^2
C_q with velocity x 1.1 = 0.6973 uF/cm^2
C_q, puddles 5 meV (rough) = 0.8494 uF/cm^2
C_q, puddles 50 meV (rough) = 1.2755 uF/cm^2
Ratio C_q(600 K)/C_q(300 K), 50 meV puddles = 1.526
verified
```
